# Psi and Delta for 2 nm of oxide on silicon

## Problem

Light of vacuum wavelength $\lambda=632.8$ nm falls from air, index $n_0=1$, on a silicon surface at $\theta=70^\circ$ from the normal. Silicon has index $n_2=3.87$. An ellipsometer measures the ratio of the reflection coefficients for light polarized in the plane of incidence (p) and perpendicular to it (s), written as

$$\rho=\frac{r_p}{r_s}=\tan\psi\,e^{i\Delta}.$$

Find $\psi$ and $\Delta$ for the bare surface, and for the same surface under a uniform film of SiO$_2$ with index $n_1=1.457$ and thickness $d=2$ nm.

The interfaces are taken as flat, parallel and abrupt, and the media as isotropic and nonmagnetic. Nothing returns from the back of the silicon. The given indices are real, so absorption is neglected; its effect is estimated at the end. Lengths are in nanometres and angles mostly in degrees, which suit this problem better than atomic units.

## A tempting solution

For bare silicon, the Fresnel coefficients give $r_p=0.154138$ and $r_s=-0.833006$. Their ratio is $-0.185038$, so $\psi=10.48^\circ$ and $\Delta=180^\circ$.

Now add the film. Light crosses it on the way in and again on the way out, and so acquires an extra phase $2\beta$, where $\beta$ is the phase of one crossing. The film is isotropic, and the p and s waves travel through it at the same angle, so $\beta$ is the same for both. Both coefficients are multiplied by $e^{-2i\beta}$, this factor cancels in the ratio, and the film leaves $\psi=10.48^\circ$ and $\Delta=180^\circ$ unchanged.

## Where it fails

The phase $\beta$ is indeed common to both polarizations. The error is to multiply the whole reflected wave by $e^{-2i\beta}$. Part of the light is reflected at the top of the oxide and never enters it. The reflected wave is a sum of an undelayed part and delayed parts, and the proportions of that sum differ between p and s. A common delay inside the film therefore produces different phase shifts in the two total reflected waves.

The tempting argument would hold if the top surface reflected neither polarization, as for a "film" of air with $n_1=1$. For oxide, the reflections from both interfaces must be added.

## Reflection at one interface

Take the time factor $e^{+i\omega t}$, so that a wave travelling into the sample along $z$ varies as $e^{-ik_0n z\cos\theta}$, with $k_0=2\pi/\lambda$. The opposite time factor would reverse the sign of $\Delta$.

Let $u$ be the tangential electric field for s light and the tangential magnetic field for p light. In suitable units, the other tangential field of a forward wave has magnitude $Yu$, where

$$Y_j^{(s)}=n_j\cos\theta_j,\qquad Y_j^{(p)}=\frac{\cos\theta_j}{n_j}.$$

For a backward wave this second field has the opposite sign relative to $u$. With unit incident amplitude, continuity of the two tangential fields between media $i$ and $j$ requires

$$1+r_{ij}=t_{ij},\qquad Y_i(1-r_{ij})=Y_jt_{ij}.$$

Inserting the first equation into the second and solving for $r_{ij}$ gives

$$r_{ij}=\frac{Y_i-Y_j}{Y_i+Y_j}.$$

For p light this is a ratio of magnetic amplitudes. Incident and reflected waves are in the same medium, so the ratio of electric amplitudes has the same magnitude. Its sign depends on the chosen positive directions, which are taken here so that the two ratios agree. At normal incidence this convention gives $r_p=-r_s$.

Snell's law, $n_j\sin\theta_j=\sin\theta$, supplies the cosines:

$$\cos\theta_j=\sqrt{1-\frac{\sin^2\theta}{n_j^2}},$$

$$\cos\theta_0=0.342020,\quad \cos\theta_1=0.764224,\quad \cos\theta_2=0.970073.$$

The values of $Y$ are then:

| | air | oxide | silicon |
|---|---|---|---|
| s | 0.34202 | 1.11348 | 3.75418 |
| p | 0.34202 | 0.52452 | 0.25066 |

For the bare surface,

$$r_{02}^{(p)}=\frac{0.34202-0.25066}{0.34202+0.25066}=0.1541,$$

$$r_{02}^{(s)}=\frac{0.34202-3.75418}{0.34202+3.75418}=-0.8330.$$

This confirms the bare result, $\psi=10.48^\circ$ and $\Delta=180^\circ$. The value $180^\circ$ expresses the opposite signs of the two real coefficients. The p coefficient changes sign at the Brewster angle, $\arctan 3.87=75.51^\circ$, and $70^\circ$ lies below it.

The same formula gives the coefficients at the two faces of the film:

| | $r_{01}$ | $r_{12}$ |
|---|---|---|
| p | $-0.210607$ | $0.353277$ |
| s | $-0.530029$ | $-0.542501$ |

For s light the two reflections have the same sign. For p light they have opposite signs and partly cancel.

## Adding the reflections from the film

All the waves share the same variation along the surface, so only the phase along $z$ distinguishes them. One crossing contributes

$$\beta=\frac{2\pi d\,n_1\cos\theta_1}{\lambda}
=\frac{2\pi(2)(1.457)(0.764224)}{632.8}=0.022112\ \text{rad}.$$

A round trip multiplies the amplitude by

$$X=e^{-2i\beta}=0.999022-0.044209\,i.$$

The first reflected wave is $r_{01}$. The next enters the film, reflects from the silicon and leaves, with amplitude $t_{01}r_{12}Xt_{10}$. Each further round trip supplies a factor $r_{10}r_{12}X$. Hence

$$r=r_{01}+t_{01}t_{10}r_{12}X\left[1+r_{10}r_{12}X+(r_{10}r_{12}X)^2+\cdots\right].$$

Exchanging the media reverses the sign of the interface coefficient, $r_{10}=-r_{01}$. Since $t=1+r$, it follows that $t_{01}t_{10}=(1+r_{01})(1-r_{01})=1-r_{01}^2$. The geometric series converges because $|r_{01}r_{12}X|<1$, and

$$r=r_{01}+\frac{(1-r_{01}^2)r_{12}X}{1+r_{01}r_{12}X}
=\frac{r_{01}+r_{12}X}{1+r_{01}r_{12}X}.$$

In the last step, the terms $\pm r_{01}^2r_{12}X$ cancel over the common denominator.

For p light, $r_{01}r_{12}=-0.074403$, so

$$r_p=\frac{0.142324-0.015618\,i}{0.925670+0.003289\,i}
=0.153691-0.017418\,i.$$

For s light, $r_{01}r_{12}=0.287541$, so

$$r_s=\frac{-1.071999+0.023983\,i}{1.287260-0.012712\,i}
=-0.832879+0.010407\,i.$$

Dividing gives

$$\rho=-0.184762+0.018605\,i,\qquad |\rho|=0.185697.$$

Therefore $\psi=\arctan 0.185697=10.52^\circ$. The real part of $\rho$ is negative and the imaginary part positive, so its argument lies in the second quadrant:

$$\Delta=180^\circ-\arctan\frac{0.018605}{0.184762}=174.25^\circ.$$

The answers to the problem are:

| | $\psi$ | $\Delta$ |
|---|---|---|
| bare silicon | $10.48^\circ$ | $180.00^\circ$ |
| 2 nm SiO$_2$ | $10.52^\circ$ | $174.25^\circ$ |

The film changes $\Delta$ by $-5.75^\circ$, or $-0.100$ rad, and $\psi$ by about $+0.04^\circ$.

The film formula was tested against direct numerical integration of Maxwell's equations through the layer, for several angles, two thicknesses, and substrates with and without absorption. The largest difference in a reflection coefficient was $1.1\times10^{-12}$.

## Why the common delay does not cancel

The round-trip delay is $2\beta=0.044224$ rad, or $2.53^\circ$. Yet relative to bare silicon, the phase of $r_p$ changes by $-6.47^\circ$ and that of $r_s$ by $-0.72^\circ$. Neither equals $-2.53^\circ$, and their difference is the shift of $\Delta$.

For a thin film, $X\simeq1-2i\beta$, and the logarithm of $r$ changes by $-2i\beta F$, where $F=d\ln r/dX$ at $X=1$. Differentiating the logarithm of the film formula gives

$$F=\frac{r_{12}}{r_{01}+r_{12}}-\frac{r_{01}r_{12}}{1+r_{01}r_{12}}
=\frac{r_{12}(1-r_{01}^2)}{(r_{01}+r_{12})(1+r_{01}r_{12})}.$$

The tempting solution amounts to setting $F=1$ for both polarizations. The interface coefficients give instead $F_p=2.56$ and $F_s=0.282$. For p light the sum $r_{01}+r_{12}=0.1427$ is small because its terms partly cancel, so a small rotation of one term turns the sum through a larger angle. For s light the terms reinforce each other, and the undelayed part holds the phase back: the first term of $F$ is only $0.506$. The second term, which comes from the denominator of the film formula, lowers this to $0.282$.

## The thin-film formula

The dependence on angle and index appears when $F$ is expressed through $Y$. With $D=(Y_0+Y_1)(Y_1+Y_2)$, expanding the products gives

$$r_{01}+r_{12}=\frac{2Y_1(Y_0-Y_2)}{D},\qquad
1+r_{01}r_{12}=\frac{2Y_1(Y_0+Y_2)}{D},$$

$$1-r_{01}^2=\frac{4Y_0Y_1}{(Y_0+Y_1)^2}.$$

Substitution into $F$ cancels the factors $(Y_0+Y_1)^2$ and one factor $Y_1+Y_2$, leaving

$$F=\frac{Y_0(Y_1^2-Y_2^2)}{Y_1(Y_0^2-Y_2^2)}.$$

Write $\epsilon_j=n_j^2$, $C=\cos^2\theta$ and $S=\sin^2\theta$. For s light, $Y_j^2=\epsilon_j-S$ and $\beta/Y_1=k_0d$. Thus

$$\delta\ln r_s=-2ik_0d\cos\theta\,\frac{\epsilon_2-\epsilon_1}{\epsilon_2-1}.$$

For p light, $Y_j^2=(\epsilon_j-S)/\epsilon_j^2$ and $\beta/Y_1=k_0d\,\epsilon_1$. The two differences needed are

$$Y_1^2-Y_2^2=\frac{\epsilon_2-\epsilon_1}{\epsilon_1\epsilon_2}
\left[1-\frac{S(\epsilon_1+\epsilon_2)}{\epsilon_1\epsilon_2}\right],$$

$$Y_0^2-Y_2^2=\frac{(\epsilon_2-1)(\epsilon_2C-S)}{\epsilon_2^2}.$$

The second follows from $C\epsilon_2^2-\epsilon_2+S=(\epsilon_2-1)(\epsilon_2C-S)$, which uses $C+S=1$. Therefore

$$\delta\ln r_p=-2ik_0d\cos\theta\,\frac{\epsilon_2-\epsilon_1}{\epsilon_2-1}\;
\frac{\epsilon_2-S(\epsilon_1+\epsilon_2)/\epsilon_1}{\epsilon_2C-S}.$$

To subtract the s result, subtract 1 from the last fraction. Its numerator becomes

$$\epsilon_2-S-\frac{S\epsilon_2}{\epsilon_1}-\epsilon_2C+S
=\epsilon_2S\,\frac{\epsilon_1-1}{\epsilon_1}.$$

With $2k_0=4\pi/\lambda$, the first-order change is

$$\delta\ln\rho=-i\,\frac{4\pi d}{\lambda}\cos\theta\sin^2\theta\,
\frac{\epsilon_2(\epsilon_2-\epsilon_1)(\epsilon_1-1)}
{\epsilon_1(\epsilon_2-1)(\epsilon_2\cos^2\theta-\sin^2\theta)}.$$

Since $\ln\rho=\ln\tan\psi+i\Delta$, an imaginary change moves $\Delta$ and a real change moves $\psi$. For real indices the first-order change is imaginary, so $\psi$ stays fixed at this order.

Here $\epsilon_1=2.1228$, $\epsilon_2=14.977$, and the bracket $\epsilon_2C-S$ is $0.8689$. The first factors give $(4\pi d/\lambda)\cos\theta\sin^2\theta=0.011995$, and the fraction is $8.384$. The predicted shift is $-0.1006$ rad, or $-5.76^\circ$, compared with $-5.75^\circ$ from the full film formula.

The formula vanishes when $\epsilon_1=1$, where the film is air, and when $\epsilon_1=\epsilon_2$, where it merely adds more substrate. It also vanishes at normal incidence, where p and s are equivalent.

## Larger thickness and other angles

For real indices, replacing $d$ by $-d$ in the formulas replaces $X$, and hence $\rho$, by its complex conjugate. The magnitude of $\rho$ is therefore even in $d$, while its phase relative to the bare surface is odd. The change of $\psi$ starts at order $d^2$, and the error of the linear shift in $\Delta$ starts at order $d^3$. The full formula gives:

| $d$ (nm) | change of $\psi$ | change of $\Delta$ |
|---|---|---|
| 1 | $+0.0091^\circ$ | $-2.880^\circ$ |
| 2 | $+0.0365^\circ$ | $-5.750^\circ$ |
| 4 | $+0.1450^\circ$ | $-11.429^\circ$ |

Doubling the thickness nearly doubles the shift of $\Delta$ and nearly quadruples that of $\psi$. Halving tests at smaller thickness, from 0.5 to 0.25 nm, gave a factor of 4.000 for the change of $\psi$ and 7.998 for the error of the linear estimate.

The factor $\epsilon_2\cos^2\theta-\sin^2\theta$ is positive below the Brewster angle of silicon and negative above it. Above that angle, bare lossless silicon has $\Delta=0$, and a thin oxide film raises $\Delta$ instead of lowering it. The linear formula, including this change of sign, was tested on both sides of the Brewster angle.

Close to the Brewster angle the linear formula fails, however thin the film is, if the angle is close enough. The bare $r_p$ tends to zero there, so the film's contribution is no longer a small fraction of it. At the angle itself, the bare $\Delta$ is undefined in the lossless model. The full film formula remains usable.

## Reading a thickness from Delta

At $70^\circ$ the linear slope is $-2.88^\circ$ per nanometre. An error of $0.1^\circ$ in $\Delta$, taken as a round figure, would correspond to about $0.035$ nm of oxide if every other quantity were known. The angle of incidence matters as much: at $69.9^\circ$ and $70.1^\circ$ the 2 nm film shifts $\Delta$ by $-5.65^\circ$ and $-5.85^\circ$. This is an uncertainty in the average thickness of the model film, not a resolved atomic position.

The film's index must also be known. At first order, thickness and film index enter through the single product $d(\epsilon_2-\epsilon_1)(\epsilon_1-1)/\epsilon_1$. One measured shift of $\Delta$ cannot separate them, and the small change of $\psi$ offers little help.

Absorption in silicon matters more for the baseline than for the shift. Give silicon the index $3.87-0.02i$, where the negative sign means absorption in the present convention and $0.02$ is a round trial value. Then:

| | $\psi$ | $\Delta$ |
|---|---|---|
| bare, absorbing | $10.485^\circ$ | $179.179^\circ$ |
| 2 nm film, absorbing | $10.531^\circ$ | $173.435^\circ$ |

The film still shifts $\Delta$ by $-5.74^\circ$. But if $173.435^\circ$ were compared with the lossless baseline of $180^\circ$, the apparent shift would be $-6.565^\circ$. Dividing by the slope would give $2.28$ nm, an error of $0.28$ nm for a film that is 2 nm thick.

With absorption, $\epsilon_2$ is complex, and $\delta\ln\rho$ acquires a small real part. The change of $\psi$ then contains a term linear in $d$, and the argument for a purely quadratic start no longer applies. In this example the change of $\psi$ rises from $0.0365^\circ$ to $0.0462^\circ$, still far below the change of $\Delta$.

The numerical output below gives the intermediate values to more digits than a real film would justify, so that the hand calculation can be followed. The results also depend on the index assumed for silicon: with $3.882-0.019i$ in place of $3.87-0.02i$, the bare $\psi$ moves from $10.485^\circ$ to $10.573^\circ$, about twice the film's whole effect on $\psi$, while the film's shift of $\Delta$ changes only to $-5.71^\circ$. For a real 2 nm oxide, roughness, a gradual interface or an index different from that of thick oxide could also alter the result; the present model leaves these out.

## Values computed for the example and the checks

```
wavelength 632.8 nm, angle 70.0 deg
indices: film 1.457, silicon 3.87; film 2.0 nm
Brewster angle of silicon: 75.512 deg
cos theta0: 0.342020
cos theta1 (film): 0.764224
cos theta2 (silicon): 0.970073
p: bare r02 = 0.154138
p: r01 = -0.210607, r12 = 0.353277
p: with film r = 0.153691 -0.017418 i
p: |r| = 0.154675, phase shift -6.466 deg
s: bare r02 = -0.833006
s: r01 = -0.530029, r12 = -0.542501
s: with film r = -0.832879 +0.010407 i
s: |r| = 0.832944, phase shift -0.716 deg
film phase beta: 0.022112 rad
X = 0.999022 -0.044209 i
bare rho: -0.185038
film rho: -0.184762 +0.018605 i
film |rho|: 0.185697
bare: psi = 10.483 deg, Delta = 180.000 deg
film: psi = 10.520 deg, Delta = 174.250 deg
change of psi: +0.0365 deg
change of Delta: -5.7501 deg
linear estimate of Delta change: -0.10057 rad
the same in degrees: -5.7621 deg
linear slope: -2.8811 deg/nm
true minus linear: +0.0120 deg
d = 1.0 nm: change of psi +0.0091 deg, of Delta -2.8795 deg
d = 2.0 nm: change of psi +0.0365 deg, of Delta -5.7501 deg
d = 4.0 nm: change of psi +0.1450 deg, of Delta -11.4291 deg
psi change ratio, 0.5 to 0.25 nm: 4.000
linear error ratio, 0.5 to 0.25 nm: 7.998
k = 0.02, bare: psi 10.485 deg, Delta 179.179 deg
k = 0.02, film: psi 10.531 deg, Delta 173.435 deg
k = 0.02: change of psi +0.0462 deg, of Delta -5.7442 deg
largest gap, formula vs Maxwell integration: 1.1e-12
```
